**Threshold tension for a void to escape from an unbonded patch**

A metal under tension can lower its free energy by moving atoms from a void surface to grain boundaries, with no electric current. If the void sits on a circular patch where the metal does not adhere to the barrier, its rim is held at the patch edge up to a definite tension. This section derives that tension from the free energy of the void.

**Premises and conventions**

1. The barrier is flat and rigid. The metal adheres to it everywhere except on a circular patch of radius R, where the work of adhesion is zero.

2. The metal carries a hydrostatic tension σ, counted positive, which is held fixed while the void grows. Atoms removed from a void of volume V are deposited at grain boundaries, where the tension does the work σV. The void is empty and exerts no pressure. The change of elastic strain energy caused by the void's presence is left out of the free energy.

3. The metal surface energy γ is isotropic. The void is a spherical cap standing on the barrier, concentric with the patch, with base radius a and height h. At each volume its shape relaxes to the lowest surface energy before the volume changes appreciably.

4. The angle φ between barrier and void surface is measured inside the void. Let γ_b be the energy per area of the bare barrier and γ_i that of the bonded metal–barrier interface. The angle θ, with 0 < θ < π, is defined by

γ_i − γ_b = γ cos θ.  (1)

Step 2 shows that θ is the equilibrium angle on the bonded interface. The work of adhesion there is W = γ + γ_b − γ_i = γ(1 − cos θ), so a small θ means weak bonding.

5. The volume changes in the direction that lowers the free energy, at a rate that is continuous in V and vanishes only where the free energy is stationary. Thermally activated crossing of a free-energy barrier is excluded.

**Step 1: geometry and surface energy**

The cap belongs to a sphere of radius r = (a² + h²)/(2h). Its volume and curved area are

V = πh(3a² + h²)/6,  A = π(a² + h²).  (2)

The angle follows from h = a tan(φ/2), which gives

sin φ = 2ah/(a² + h²),  cos φ = (a² − h²)/(a² + h²).  (3)

Suppose first that a ≥ R. The void has a free metal surface of area A. Beyond the patch it has replaced bonded interface by bare barrier over the area π(a² − R²). Apart from the constant energy of the bare barrier under the patch, the surface energy is

E = γπ(a² + h²) + (γ_b − γ_i)π(a² − R²)
 = πγ[a² + h² − (a² − R²) cos θ].  (4)

Suppose instead that a < R. The part of the patch outside the cap still has a metal surface of energy γ per area, because there is no adhesion. With the same constant removed,

E = πγ[a² + h² + (R² − a²)] = πγ(h² + R²).  (5)

This is equation (4) with cos θ replaced by 1.

**Step 2: where the rim rests at a given volume**

Differentiating V in equation (2) at constant volume gives

(a² + h²) dh + 2ah da = 0, so dh/da = −2ah/(a² + h²).

Inserting this in the derivative of equation (4) gives, for a > R,

(dE/da) at fixed V = 2πγ[a − 2ah²/(a² + h²) − a cos θ]
 = 2πγa(cos φ − cos θ).  (6)

For a < R the same calculation gives 2πγa(cos φ − 1), which is negative for any void of nonzero volume. The base therefore spreads until it fills the patch.

Beyond the patch edge the sign depends on φ. If φ < θ, then cos φ > cos θ, and an outward move of the rim raises the energy. If φ > θ, an outward move lowers it. At fixed volume φ decreases as a increases, since h falls while a grows. The energy minimum is therefore unique, and there are two regimes:

• Pinned: a = R and 0 < φ ≤ θ.
• Released: a > R and φ = θ.

In the pinned regime V increases with h, and hence with φ. The void passes from the first regime to the second when its volume reaches the value for which a = R and φ = θ. In the released regime V is proportional to a³.

**Step 3: the tension that balances the void**

Let E(V) now denote the relaxed surface energy. The free energy is

G(V) = E(V) − σV,  dG/dV = p(V) − σ,  p(V) = dE/dV.  (7)

The function p is the tension at which a void of volume V is stationary.

In the pinned regime a = R is constant, so dE/dh = 2πγh and dV/dh = π(R² + h²)/2. Their ratio is

p = 4γh/(R² + h²) = (2γ/R) sin φ.  (8)

In the released regime put t = tan(θ/2) and h = at. Then

dE/da = 2πγa(1 + t² − cos θ),  dV/da = πa²t(3 + t²)/2.

With cos θ = (1 − t²)/(1 + t²), the first bracket becomes t²(3 + t²)/(1 + t²). The ratio is therefore

p = (4γ/a) t/(1 + t²) = (2γ/a) sin θ.  (9)

Both results equal 2γ/r, the capillary tension of a sphere of radius r. They join continuously at a = R and φ = θ.

**Step 4: the maximum of p is the threshold**

As V grows from zero, φ grows from zero and p follows equation (8). After release, a grows and p falls according to equation (9). The position of the maximum depends on θ.

*Case θ < π/2.* The sine in equation (8) rises throughout the pinned regime. The maximum lies at release, φ = θ, and equals (2γ/R) sin θ.

*Case θ ≥ π/2.* The sine reaches 1 at φ = π/2, while the rim is still at the patch edge. For larger φ, p falls, first along equation (8) and then along equation (9). The maximum is 2γ/R.

Hence the threshold is

σ* = (2γ/R) sin θ for θ < π/2,
σ* = 2γ/R for π/2 ≤ θ < π.  (10)

It remains to show that this maximum separates arrest from escape.

Let 0 < σ < σ*. On the rising part of p there is one volume with p = σ, at the angle φ_s = arcsin(σR/2γ). For smaller volumes dG/dV is negative, and for slightly larger ones it is positive. This is a local minimum of G. A void that starts from the flat, unbonded patch grows to φ_s and stops.

Let σ > σ*. Then dG/dV ≤ σ* − σ < 0 at every volume, so the void grows. If its volume stayed bounded, it would approach a limit at which the growth rate vanished, but G has no stationary volume. The void therefore grows without limit as long as σ is maintained.

The two cases differ in what ends the equilibrium. For θ < π/2 the rim leaves the patch, and the widening base lowers the tension needed for balance. For θ ≥ π/2 the void becomes a hemisphere with its rim still pinned, and further growth increases its radius of curvature.

**Numerical illustration: copper on a tantalum barrier**

Consider a model copper line on a tantalum barrier with an unbonded patch of diameter 20 nm, so that R = 10 nm. The surface energy γ = 1.8 J/m² and the void angle θ = 30° are assumed parameters. By the relation below equation (1), this angle corresponds to a work of adhesion of 0.241 J/m² outside the patch.

Since θ < π/2, the first line of equation (10) applies:

σ* = 2γ sin θ/R = 180 MPa.

At this tension the pinned void has the height h = R tan(θ/2) = 2.68 nm.

The threshold can be expressed as a strain of the copper. In a cubic crystal under hydrostatic tension each normal strain is σ/(C11 + 2C12), so the relative volume increase is 3σ/(C11 + 2C12). With the room-temperature values C11 = 168.3 GPa and C12 = 121.2 GPa (compiled by Blaschke), σ* corresponds to a volume increase of 0.131 percent.

Now let the line carry a tension of 250 MPa. This exceeds σ*, so the void escapes. With the same patch and surface energy but θ ≥ π/2, the threshold would be 2γ/R = 360 MPa. The void would then stop at φ_s = 44.0°, still pinned. For the assumed angle of 30°, arrest at 250 MPa requires a patch radius below 2γ sin θ/σ = 7.20 nm.